# The energy derivative of the APW matrix is minus the overlap

**On the premises.** A spinless electron moves in a lattice with one atom per primitive cell of volume $\Omega$. Units are such that $\hbar^2/2m=1$, so $H=-\nabla^2+V$. The muffin-tin potential $V$ is real and independent of energy. It vanishes in the interstitial region $I$ and is spherical inside non-overlapping spheres of radius $R$, where it is piecewise continuous and no more singular than $1/r$ at the centre. Each step treats one angular momentum at a time, so the potential in the sphere may be a different function $V_l(r)$ for each $l$.

The basis uses a fixed finite set of distinct reciprocal lattice vectors, with $\mathbf q_\nu=\mathbf k+\mathbf G_\nu$, and partial waves $l\le l_{\max}$. Band energies and states are those of this basis. A prime means $\partial/\partial r$ and a dot $\partial/\partial E$.

**On what is matched.** Let $u_l(r,E)$ be the real solution, regular at the origin, of

$$-\frac1{r^2}\left(r^2u_l'\right)'+\left[\frac{l(l+1)}{r^2}+V_l-E\right]u_l=0,\tag{1}$$

and let $L_l(E)=u_l'(R)/u_l(R)$. An energy at which some $u_l(R)$ vanishes is called a pole, and $E$ is taken away from the poles unless stated otherwise.

The augmented plane wave (APW) $\phi_\nu$ equals $\Omega^{-1/2}e^{i\mathbf q_\nu\cdot\mathbf r}$ in $I$. In the sphere it is

$$\phi_\nu=\sum_{lm}A_{\nu lm}\frac{u_l(r)}{u_l(R)}Y_{lm}(\hat{\mathbf r}),\qquad A_{\nu lm}=\frac{4\pi i^l}{\sqrt\Omega}\,j_l(q_\nu R)\,Y_{lm}^*(\hat{\mathbf q}_\nu),\tag{2}$$

with spherical Bessel functions $j_l$ and orthonormal spherical harmonics $Y_{lm}$. By the Rayleigh expansion of the plane wave, each retained partial wave is continuous at $r=R$. Its slope is not matched.

**On where the logarithmic derivative enters.** Because of this kink, the kinetic energy is taken in gradient form, and the two regions are integrated separately:

$$M_{\mu\nu}=\left(\int_I+\int_{r<R}\right)\left[\nabla\phi_\mu^*\cdot\nabla\phi_\nu+\phi_\mu^*(V-E)\phi_\nu\right]d^3r.\tag{3}$$

A band energy is a root, that is, an $E$ at which $Mc=0$ has a solution $c\ne0$.

The interstitial integral is $(\mathbf q_\mu\cdot\mathbf q_\nu-E)\,\Theta_{\mu\nu}$, where $\Theta$ is the overlap of the plane waves over $I$. Subtracting the sphere from the whole cell gives

$$\Theta_{\mu\nu}=\delta_{\mu\nu}-\frac{4\pi R^3}{\Omega}\,\frac{j_1(gR)}{gR},\qquad g=|\mathbf G_\nu-\mathbf G_\mu|,$$

with $j_1(x)/x$ replaced by its limit $1/3$ at $x=0$.

In the sphere, Green's first identity turns (3) into the volume integral of $\phi_\mu^*(H-E)\phi_\nu$ plus the surface integral of $\phi_\mu^*\phi_\nu'$. The volume integral vanishes by (1). Orthonormality of the $Y_{lm}$ reduces the surface integral to $\sum_lB^l_{\mu\nu}L_l$, where the addition theorem gives

$$B^l_{\mu\nu}=R^2\sum_mA_{\mu lm}^*A_{\nu lm}=\frac{4\pi R^2}{\Omega}(2l+1)\,j_l(q_\mu R)\,j_l(q_\nu R)\,P_l(\hat{\mathbf q}_\mu\cdot\hat{\mathbf q}_\nu),\tag{4}$$

with $P_l$ a Legendre polynomial. The result is Slater's real symmetric matrix

$$M_{\mu\nu}=(\mathbf q_\mu\cdot\mathbf q_\nu-E)\,\Theta_{\mu\nu}+\sum_lB^l_{\mu\nu}L_l(E).\tag{5}$$

Neither $\Theta$ nor $B^l$ depends on $E$.

**On the Wronskian identity.** Differentiating (1) with respect to $E$ gives the same equation for $\dot u_l$, with $u_l$ on the right-hand side. Multiply that equation by $r^2u_l$ and subtract (1) multiplied by $r^2\dot u_l$. The terms with the square bracket cancel, leaving

$$-\left[r^2\left(u_l\dot u_l'-\dot u_lu_l'\right)\right]'=r^2u_l^2.$$

Integrate from $0$ to $R$. The lower limit contributes nothing, because the regular solution and these derivatives of it are bounded at the origin. Hence

$$R^2\left(u_l\dot u_l'-\dot u_lu_l'\right)_{r=R}=-\int_0^Ru_l^2\,r^2dr.\tag{6}$$

By the quotient rule, the bracket on the left is $u_l(R)^2\dot L_l$, so

$$\dot L_l=-w_l,\qquad w_l=\frac{\int_0^Ru_l^2\,r^2dr}{R^2u_l(R)^2}>0.\tag{7}$$

A normalising factor of $u_l$, even one that depends on $E$, cancels from both $L_l$ and $w_l$.

**On recognising the overlap.** Let $S_{\mu\nu}$ be the integral of $\phi_\mu^*\phi_\nu$ over the cell. The interstitial part is $\Theta_{\mu\nu}$. By (2), each $lm$ in the sphere contributes $A_{\mu lm}^*A_{\nu lm}R^2w_l$, and the sum over $m$ is $B^l_{\mu\nu}w_l$. Differentiating (5) and using (7) produces the same terms with the opposite sign:

$$\boxed{-\frac{\partial M}{\partial E}=\Theta+\sum_lw_lB^l=S.}\tag{8}$$

In ordinary units, $\mathbf q_\mu\cdot\mathbf q_\nu$ and $L_l$ in (5) acquire a factor $\hbar^2/2m$, while $\dot L_l=-(2m/\hbar^2)w_l$, so (8) is unchanged.

The matrix $S$ is positive definite. For $c\ne0$,

$$c^\dagger\Theta c=\frac1\Omega\int_I\Big|\sum_\nu c_\nu e^{i\mathbf q_\nu\cdot\mathbf r}\Big|^2d^3r>0,\qquad c^\dagger B^lc=R^2\sum_m\Big|\sum_\nu c_\nu A_{\nu lm}\Big|^2\ge0.$$

The first inequality is strict because distinct plane waves are linearly independent on any open region. The second holds for each $l$ separately, so positivity holds for any $l_{\max}$.

**On why the energy dependence of the basis leaves no trace.** Differentiating (3) directly gives $-S$ and two further terms, each containing one $\dot\phi$. Now $\dot\phi$ vanishes in $I$, where the plane wave does not contain $E$. It also vanishes on the surface, where $u_l(r)/u_l(R)=1$ at every energy. Green's identity converts each further term into a surface integral containing $\dot\phi$ and a volume integral containing $(H-E)\phi$. Both are zero, in agreement with (8).

**On the falling eigenvalues.** Let $E_1<E_2$ bound a closed interval without poles. By (8),

$$M(E_1)-M(E_2)=\int_{E_1}^{E_2}S\,dE$$

is positive definite. The Courant–Fischer min–max theorem then gives $\lambda_n(E_2)<\lambda_n(E_1)$ for each eigenvalue of $M$, numbered in ascending order, whether or not eigenvalues cross.

Each $\lambda_n$ therefore passes through zero at most once in the interval. Let $n_-(E)$ be the number of negative eigenvalues. If neither end is a root, the interval contains $n_-(E_2)-n_-(E_1)$ band energies, counted with their degeneracy. This count includes a doubly degenerate level, across which $\det M$ keeps its sign.

**On what happens at a pole.** Suppose $u_l(R)=0$ at $E_p$. Then $u_l'(R)\ne0$, since otherwise $u_l$ would vanish identically, and (6) becomes $R^2\dot u_l(R)u_l'(R)=\int_0^Ru_l^2r^2dr$. Expanding the denominator of $L_l$ about $E_p$ gives

$$L_l=\frac{R^2u_l'(R)^2}{\int_0^Ru_l^2\,r^2dr}\,\frac1{E-E_p}+\text{bounded terms},$$

with a positive residue, evaluated at $E_p$. If no other channel has a pole there, $M$ is a divergent multiple of $B^l$ plus a bounded matrix. By Weyl's inequality, a number of eigenvalues equal to the rank of $B^l$ fall to $-\infty$ below $E_p$ and return from $+\infty$ above it. Roots must therefore be counted on each side separately.

**On the norm and the sphere charges.** At a root, the state $\psi=\sum_\nu c_\nu\phi_\nu$ has the norm

$$N=\int_{\rm cell}|\psi|^2d^3r=c^\dagger Sc=-c^\dagger\frac{\partial M}{\partial E}c.\tag{9}$$

Different partial waves are orthogonal over the sphere, so the terms of (8) are the separate contributions of the interstitial region and of each $l$. The fractions of one electron that they hold are

$$Q_I=\frac{c^\dagger\Theta c}{N},\qquad Q_l=\frac{w_l\,c^\dagger B^lc}{N}=-\frac{\dot L_l\,c^\dagger B^lc}{N}.\tag{10}$$

These are non-negative and add up to one.

**On the band slope.** Let $M$ depend smoothly on a real parameter $\xi$, and let the root be non-degenerate. For $c^\dagger c=1$, first-order perturbation theory gives $\partial\lambda/\partial E=-N\ne0$ for the vanishing eigenvalue. By the implicit function theorem, the root is then a smooth function of $\xi$. Differentiating $Mc=0$ along it gives

$$\left(\frac{\partial M}{\partial\xi}+\frac{\partial M}{\partial E}\frac{dE}{d\xi}\right)c+M\frac{dc}{d\xi}=0.$$

Multiplication by $c^\dagger$ removes the last term, since $c^\dagger M=0$. With (9),

$$\frac{dE}{d\xi}=\frac1N\,c^\dagger\frac{\partial M}{\partial\xi}c.\tag{11}$$

Take for $\xi$ the components of $\mathbf k$. Since $\Theta$ and $L_l$ do not contain $\mathbf k$,

$$\nabla_{\mathbf k}E=\frac1N\sum_{\mu\nu}c_\mu^*\Big[(\mathbf q_\mu+\mathbf q_\nu)\,\Theta_{\mu\nu}+\sum_lL_l\nabla_{\mathbf k}B^l_{\mu\nu}\Big]c_\nu.$$

Alternatively, take for $\xi$ a constant $v_l$ added to $V_l$ throughout the sphere. By (1), $L_l(E)$ becomes $L_l(E-v_l)$, so $\partial M/\partial v_l=w_lB^l$. Equations (10) and (11) then give

$$\frac{dE}{dv_l}=Q_l.\tag{12}$$

**On the d charge at L in a model fcc metal.** Assume a cubic lattice constant $a$ of 3.6 Å and a sphere radius $R$ of 1.25 Å. Assume that $V_2$ is a square well of depth $V_0$, equal to 200 eV, and radius $r_0$, equal to 0.6 Å, and that the other $V_l$ vanish. The results belong to this model, not to copper or any other real metal.

With $p=\sqrt E$ and $\kappa=\sqrt{E+V_0}$, the solutions for $l\ne2$ are $j_l(pr)$. The d solution is $j_2(\kappa r)$ in the well and $\alpha j_2(pr)+\beta y_2(pr)$ outside it, where $y_l$ is the spherical Neumann function with $y_0(x)=-\cos x/x$. Put $x=pr_0$ and $z=\kappa r_0$. Matching value and slope, with $j_3(x)y_2(x)-j_2(x)y_3(x)=1/x^2$, gives

$$\alpha=x\left[zj_3(z)y_2(x)-xj_2(z)y_3(x)\right],\qquad\beta=x\left[xj_2(z)j_3(x)-zj_3(z)j_2(x)\right].$$

At the L point, $\mathbf k=(\pi/a)(1,1,1)$, take $l_{\max}=6$ and the 14 shortest $\mathbf q_\nu$. In units of $\pi/a$ they form three stars: $\pm(1,1,1)$, $\pm(3,-1,-1)$ and $\pm(3,3,-1)$, with permutations of the components. Inversion and permutation of the axes leave $M$ unchanged, so the vectors $c$ that are constant on each star span an invariant subspace, of symmetry $L_1$. Summing (5) over a row star and a column star of sizes $n$ and $n'$, and dividing by $\sqrt{nn'}$, gives a $3\times3$ block in which odd $l$ cancel. The subspace is independent of $E$, so the results on monotonicity and charge apply to this block.

Up to 15 eV, $pR<\pi$ and $\kappa r_0$ lies below the first zero of $j_2$. Zeros of $ru_l$ are at least $\pi/p$ apart where $V_l=0$, so $u_2$ has at most one node in $0<r\le R$ and the other $u_l$ have none. By Sturm's oscillation theorem there is at most one pole in this range, and solving $u_2(R)=0$ locates it at 10.90 eV.

At 3, 8, 12 and 15 eV the block has $n_-=0,1,0,1$. One level therefore lies between the first two energies and one between the last two, while the count drops across the pole.

In the table, energies are measured from the interstitial potential and $c^\dagger c=1$. The norm and charges come from the radial integrals $w_l$. The row $-\Delta\lambda/\Delta E$ is a central difference of the vanishing eigenvalue. The last row is a central difference of the roots found anew with $v_2$ set to ±0.01 eV.

| Quantity | Lower $L_1$ level | Upper $L_1$ level |
|---|---|---|
| $E$ (eV) | 4.82 | 13.44 |
| $N=c^\dagger Sc$ | 2.275 | 1.226 |
| $-\Delta\lambda/\Delta E$ | 2.275 | 1.226 |
| $Q_I$ | 0.1458 | 0.0504 |
| $Q_0$ | 0.2614 | 0.5210 |
| $Q_2$ | 0.5924 | 0.4252 |
| $Q_4+Q_6$ | 0.0004 | 0.0034 |
| $\Delta E/\Delta v_2$ | 0.5924 | 0.4252 |

The fall of the eigenvalue reproduces the norm, as (9) requires, and the level shift reproduces the d charge, as (12) requires. An electron in the model's lower $L_1$ level has a d charge of 0.59 in the sphere, against 0.43 in the upper level, so a small constant $v_2$ added to $V_2$ throughout the sphere moves the lower level more.